**Premises and units.** An MX$_2$ crystal consists of point ions M with charge $+2q$ and X with charge $-q$. Each anion carries an isotropic, linear point polarisability, written as a volume $\alpha$ (in SI units the polarisability is $4\pi\varepsilon_0\alpha$). Repulsion acts between nearest M and X neighbours. Both structures compared have six equal M–X bonds of length $r_0$ per cation, so at equal $r_0$ the repulsion cancels from their difference. Below, lengths are in units of $r_0$, charges in $q$, energies in $q^2/(4\pi\varepsilon_0r_0)$, fields in $q/(4\pi\varepsilon_0r_0^2)$, and $x=\alpha/r_0^3$. The macroscopic field is zero.

**Where the factor ½ comes from.** Let the ionic charges produce a field $E$ at an anion. Let all anions carry dipoles of size $p$ in the pattern that symmetry prescribes, and let these dipoles produce the field $gp$ at each anion, the self-field excluded. The energy per anion is

$$w(p)=\frac{p^2}{2x}-pE-\tfrac12\,g\,p^2 .$$

The first term is the work of deforming the ion. The last has a factor ½ because each dipole pair is shared by two anions. Setting $dw/dp=0$ gives

$$p=\frac{xE}{1-gx},\qquad w=-\frac12\,\frac{xE^2}{1-gx}.$$

This is a minimum in $p$ if $gx<1$. In SI units, with $E_0$ the Madelung field and $G=g/r_0^3$,

$$U_{\rm pol}=-\frac12\,\frac{4\pi\varepsilon_0\,\alpha E_0^2}{1-\alpha G}\quad\text{per anion.}$$

**Which sites gain nothing.** The field at a site must be unchanged by every symmetry operation of that site. Inversion demands $\mathbf E=-\mathbf E$, so $\mathbf E=0$. At a site with full tetrahedral point symmetry the field would have to lie along several different threefold axes at once, so again $\mathbf E=0$.

In the CdI$_2$ type the anion has its three cations on one side, and its site symmetry $3m$ allows a field along the layer normal. In the rutile type the anion is not at a centre either: its site symmetry $mm2$ allows a field along the twofold axis. Both structures therefore have a polarisation energy, and both must be computed. The cations sit at inversion centres in both, so neither charges nor induced dipoles produce a field there.

**The two geometries.** The CdI$_2$ type is taken with regular octahedra and evenly spaced anion planes. A rectangular centred cell has periods $\sqrt2$, $\sqrt6$ and $4s$, where $s=1/\sqrt3$ is the height of an anion plane above its cation plane. Anion dipoles point along the layer normal, oppositely on the two faces of a layer.

The rutile type has cations at $(0,0,0)$ and $(\frac12,\frac12,\frac12)$, and anions at $\pm(u,u,0)$ and $(\frac12\pm u,\frac12\mp u,\frac12)$. With $\gamma=c/a$, equal bonds require

$$2u^2=2(\tfrac12-u)^2+\tfrac14\gamma^2\quad\Rightarrow\quad u=\tfrac14+\tfrac18\gamma^2 .$$

The shape is borrowed from rutile TiO$_2$, whose compiled lattice constants are $a=$ 4.59308 Å and $c=$ 2.95889 Å (listed by Burdett 1987). They give $\gamma=$ 0.6442 and $u=$ 0.3019. In units of $r_0$ the periods are $b=1/(\sqrt2\,u)$, twice, and $\gamma b$. Each dipole points along the line from the cation at $(0,0,0)$ or $(\frac12,\frac12,\frac12)$ to the anion displaced from it by $(\pm u,\pm u,0)$ or $(\pm u,\mp u,0)$.

**Making the lattice sums converge.** Start from

$$\frac1d=4\pi\int_0^\infty\frac{e^{-d^2/4\tau}}{(4\pi\tau)^{3/2}}\,d\tau .$$

The integrand is a product of three one-dimensional Gaussians. Summed over a lattice of period $L$, each becomes, by Poisson's theorem,

$$\theta_L(\xi)=\frac1L\Big[1+2\sum_{n\ge1}e^{-(2\pi n/L)^2\tau}\cos\frac{2\pi n\xi}{L}\Big].$$

Neutrality of the cell cancels the constant terms, so the integral converges at large $\tau$. Start it at $\tau_0=1/50$. The part dropped is $\mathrm{erfc}(d/2\sqrt{\tau_0})/d$ per unit charge in the potential, at most 5.7 × 10⁻⁷ for $d\ge1$. The ion's own Gaussian must be removed from the rest. Its potential is

$$4\pi\int_{\tau_0}^\infty\frac{d\tau}{(4\pi\tau)^{3/2}}=\frac1{\sqrt{\pi\tau_0}} .$$

For a dipole, the second derivative at the centre adds a factor $-1/(2\tau)$, and the self-field is $-\tau_0^{-3/2}/(6\sqrt\pi)$ per unit dipole. The numbers below use terms to $n=12$ and integrals to $\tau=4$.

**Sums for the layer structure.** The energy per MX$_2$ is $\frac12\sum q_i\phi_i=\phi_M-\phi_X=-A$, which defines the Madelung constant $A$. Write $z(\xi)=\theta_{4s}(\xi)$, with primes for derivatives with respect to length. For planes stacked atop and over hollows, respectively,

$$P_0=\theta_{\sqrt2}(0)\,\theta_{\sqrt6}(0)+\theta_{\sqrt2}(\tfrac{\sqrt2}2)\,\theta_{\sqrt6}(\tfrac{\sqrt6}2),$$
$$P_1=\theta_{\sqrt2}(0)\,\theta_{\sqrt6}(\tfrac{\sqrt6}3)+\theta_{\sqrt2}(\tfrac{\sqrt2}2)\,\theta_{\sqrt6}(\tfrac{5\sqrt6}6).$$

Collecting the charges at each separation,

$$A_L=\frac3{\sqrt{\pi\tau_0}}-4\pi\!\int_{\tau_0}^\infty\![3P_0z(0)-4P_1z(s)+P_1z(2s)]\,d\tau,$$
$$E_L=-8\pi\!\int_{\tau_0}^\infty\!P_1z'(s)\,d\tau,$$
$$g_L=\frac{\tau_0^{-3/2}}{6\sqrt\pi}+4\pi\!\int_{\tau_0}^\infty\![P_0z''(0)-P_1z''(2s)]\,d\tau .$$

The other anion planes drop out of $E_L$, because $z'$ vanishes at zero and at half a period.

**Sums for the rutile type.** Let $f_\xi=\theta_b(\xi b)$, $w_0=\theta_{\gamma b}(0)$, $w_1=\theta_{\gamma b}(\gamma b/2)$, $v=u-\frac12$ and $k=2u-\frac12$. The same bookkeeping gives

$$A_R=\frac3{\sqrt{\pi\tau_0}}-4\pi\!\int_{\tau_0}^\infty\![(3f_0^2+f_{2u}^2)w_0+2(f_{1/2}^2+f_{1/2}f_k)w_1-4(f_u^2w_0+f_v^2w_1)]\,d\tau .$$

The field at the anion $(u,u,0)$ along $[110]$ follows from $\partial=(\partial_x+\partial_y)/\sqrt2$:

$$E_R=-4\sqrt2\,\pi\!\int_{\tau_0}^\infty\![2(f_uf_u'w_0+f_vf_v'w_1)-f_{2u}f_{2u}'w_0-f_{1/2}f_k'w_1]\,d\tau .$$

For the dipoles, differentiate along $[110]$ and along each source dipole:

$$g_R=\frac{\tau_0^{-3/2}}{6\sqrt\pi}+4\pi\!\int_{\tau_0}^\infty\![(f_0f_0''-f_{2u}f_{2u}''-f_{2u}'^2)w_0+(f_{1/2}''f_k-f_{1/2}f_k'')w_1]\,d\tau .$$

| Type | $A$ | $E$ | $g$ |
|---|---|---|---|
| CdI$_2$ | 4.365 | 2.69 | −3.61 |
| rutile | 4.800 | −0.316 | 1.35 |

The rutile type has the larger Madelung constant, the layer type the larger field.

**Why there is a single crossing up to $x=$ 0.3.** With two anions per formula unit, the energy of the layer type minus that of the rutile type is

$$\Delta(x)=A_R-A_L-\frac{xE_L^2}{1-g_Lx}+\frac{xE_R^2}{1-g_Rx}.$$

At $x=0$ it is positive: this is the Madelung deficit. Its slope is

$$\Delta'(x)=-\frac{E_L^2}{(1-g_Lx)^2}+\frac{E_R^2}{(1-g_Rx)^2}.$$

While both denominators are positive, the slope is negative if $|E_L|(1-g_Rx)>|E_R|(1-g_Lx)$. Both sides are linear in $x$, so it suffices to check the ends of an interval. The inequality holds at $x=0$ and at $x=$ 0.3, hence everywhere between. Since $\Delta$ is negative at the upper end, it has one zero in this interval:

$$x_c=(\alpha/r_0^3)_c=\ $$ 0.0785.

From $x_c$ up to $x=$ 0.3, polarisation outweighs the Madelung deficit. The charge $q$ has cancelled from this criterion.

**Equal bond lengths suffice.** Let $r_0$ be the equilibrium bond length of the rutile type. If $\Delta<0$ there, the layer type at that same $r_0$ already lies below the minimum of the rutile type. Letting its own bond length relax can only lower it further.

**Illustration: a model of MgI$_2$.** Take $q=e$, an assumed rutile-type equilibrium bond length $r_0=$ 2.9 Å and an assumed anion polarisability $\alpha=$ 6 Å$^3$. Then $x=$ 0.246, which lies between $x_c$ and 0.3. The energy unit $e^2/(4\pi\varepsilon_0r_0)$ is 4.97 eV. Per formula unit:

- Madelung deficit of the CdI$_2$ type: 2.16 eV
- polarisation energy in the CdI$_2$ type: −4.69 eV
- polarisation energy in the rutile type: −0.183 eV
- CdI$_2$ type minus rutile type: −2.35 eV

The model crystal therefore prefers the layer structure. At this bond length the preference begins at $\alpha=x_cr_0^3=$ 1.92 Å$^3$.